# Truncation bound for subtracted dispersion relations of band-limited data

## Premises and conventions

I use the time factor $e^{+i\omega t}$, so a response with impulse response $h(t)$ is $S(\omega)=\int h(t)\,e^{-i\omega t}\,dt$. If $h(t)=0$ for $t<0$, then $e^{-izt}$ decays with $t$ for $\operatorname{Im}z<0$, and $S$ continues into the lower half-plane. I therefore take as premises:

1. **Causality.** $S(z)$ is analytic for $\operatorname{Im}z<0$, and it is continuous and bounded, $|S|\le M$, for $\operatorname{Im}z\le 0$.
2. **Out-of-band size.** $|S(x)|\le 1$ for real $|x|>W$.
3. **Data.** $S(x)$ is known for $|x|<W$. For real $h$ the negative half of the band follows from $S(-x)=S(x)^*$.
4. **Subtraction points.** $w_1,\dots,w_n$ are distinct real points with $|w_q|<W$, and $n\ge 1$.

The evaluation frequency $\omega$ is real, lies in $|\omega|<W$ and differs from every $w_q$. I write

$$P(x)=\prod_{q=1}^{n}(x-w_q),\qquad \ell_q(\omega)=\frac{P(\omega)}{P'(w_q)\,(\omega-w_q)} .$$

The $\ell_q$ are the Lagrange polynomials of the subtraction points. For any function $g$ on the band I define its interpolation error

$$\mathcal E[g](\omega)=g(\omega)-\sum_{q=1}^{n}\ell_q(\omega)\,g(w_q).$$

Interpolation reproduces constants, so $\sum_q\ell_q(\omega)=1$ and $\mathcal E[\text{const}]=0$.

## The subtracted kernel

I want a kernel that has the pole of the ordinary dispersion relation at $\omega$ but falls off faster at high frequency. I take

$$k(x)=\frac{P(\omega)}{P(x)\,(x-\omega)} .$$

This rational function has simple poles and vanishes at infinity, so it equals the sum of its pole terms. Its residue at $x=\omega$ is $P(\omega)/P(\omega)=1$. Its residue at $x=w_q$ is

$$\frac{P(\omega)}{P'(w_q)(w_q-\omega)}=-\ell_q(\omega).$$

Hence

$$k(x)=\frac{1}{x-\omega}-\sum_{q=1}^{n}\frac{\ell_q(\omega)}{x-w_q}. \tag{1}$$

The integral of a function against $k$ is thus the interpolation error of its integral against $1/(x-\omega)$.

## The dispersion relation on the whole axis

I integrate $S(z)k(z)$ around a closed contour in the lower half-plane. It runs along the real axis from $-R$ to $R$, passes below each of the $n+1$ real poles on a semicircle of radius $\delta$, and returns on the large lower semicircle. The integrand is analytic inside the contour and continuous up to it, so Cauchy's theorem gives zero. The parts are as follows.

- **Large arc.** For large $|z|$ there is a constant $C$ with $|k(z)|\le C/|z|^{n+1}$. The arc contributes at most $\pi R\cdot MC/R^{n+1}=\pi MC/R^n$, which tends to zero because $n\ge1$.
- **Small arcs.** Near a pole $a$ with residue $r$ I set $z=a+\delta e^{i\varphi}$, with $\varphi$ running from $-\pi$ to $0$. Since $S$ is continuous at $a$, the arc contributes $i\pi\,r\,S(a)$ as $\delta\to0$.
- **Real axis.** What remains tends to the principal value. Its limit exists because all the other parts have limits.

With the residues from (1), the small arcs add up to $i\pi\,\mathcal E[S](\omega)$. Therefore

$$\mathrm{PV}\!\int_{-\infty}^{\infty}S(x)k(x)\,dx=-i\pi\,\mathcal E[S](\omega),$$

or

$$\mathcal E[S](\omega)=\frac{i}{\pi}\,\mathrm{PV}\!\int_{-\infty}^{\infty}S(x)\,k(x)\,dx. \tag{2}$$

## Splitting at the band edge

The radii of the small arcs can be shrunk one at a time, so the principal value exists at each pole separately. I can then define the ordinary truncated transform

$$K(\omega)=\mathrm{PV}\!\int_{-W}^{W}\frac{S(x)}{x-\omega}\,dx .$$

By (1), the in-band part of the integral in (2) is $\mathcal E[K](\omega)$. I collect everything that the data determine in one residual,

$$D(\omega)=\mathcal E\!\left[S-\frac{i}{\pi}K\right]\!(\omega). \tag{3}$$

For a causal response, subtracting the in-band part from (2) leaves

$$D(\omega)=\frac{i}{\pi}\int_{|x|>W}S(x)\,k(x)\,dx. \tag{4}$$

No pole lies in $|x|>W$, so this is an ordinary integral. It is the missing-band error.

## The bound

I take absolute values in (4) and use $|S(x)|\le1$:

$$\boxed{\,|D(\omega)|\le T(\omega)=\frac{1}{\pi}\prod_{q=1}^{n}|\omega-w_q|\int_{|x|>W}\frac{dx}{|x-\omega|\prod_{q=1}^{n}|x-w_q|}\,} \tag{5}$$

The integrand falls as $|x|^{-n-1}$, so one subtraction point already makes the integral finite. With $n=0$ it would be $\int dx/|x-\omega|$, which diverges logarithmically.

A further subtraction point $w'$ multiplies the integrand of $T$ by $|\omega-w'|/|x-w'|$. For $|x|>W$ the denominator exceeds $W-|w'|$, hence

$$T_{n+1}(\omega)\le\frac{|\omega-w'|}{W-|w'|}\,T_n(\omega).$$

The added point is therefore guaranteed to lower the bound at those $\omega$ for which $|\omega-w'|<W-|w'|$.

## Closed form of the bound

On $x>W$ every factor of $k$ keeps its sign, so the integral of $|k|$ is the absolute value of the integral of $k$. From (1),

$$\int_W^{X}k\,dx=\Big[\ln(x-\omega)-\sum_q\ell_q(\omega)\ln(x-w_q)\Big]_W^{X}.$$

Because $\sum_q\ell_q=1$, the upper limit contributes zero as $X\to\infty$. The lower limit gives $-\mathcal E[\ln(W-\cdot)]$, where the dot marks the variable on which $\mathcal E$ acts. The same steps on $x<-W$ give $+\mathcal E[\ln(W+\cdot)]$. The constant $\ln W$ drops out of $\mathcal E$, so

$$T(\omega)=\frac1\pi\left\{\left|\mathcal E\!\left[\ln\!\Big(1-\frac{\cdot}{W}\Big)\right]\!(\omega)\right|+\left|\mathcal E\!\left[\ln\!\Big(1+\frac{\cdot}{W}\Big)\right]\!(\omega)\right|\right\}. \tag{6}$$

The bound depends on frequency ratios alone. I may therefore insert ordinary frequencies $f$ in place of $\omega=2\pi f$ throughout.

## What a violation proves

Inequality (5) follows from premises 1 to 4. If the data give $|D(\omega)|>T(\omega)$ at a single $\omega$, no response that satisfies premises 1 and 2 agrees with them in the band. When boundedness, continuity and $|S|\le1$ outside the band are granted, what fails is causality. The implication runs one way: $|D|\le T$ gives no verdict.

If noise and quadrature shift the computed residual by at most $u(\omega)$, the triangle inequality raises the threshold for this conclusion to $T(\omega)+u(\omega)$.

I also want to know which non-causal parts must show up. Let $S=S_c+S_a$, where $S_c$ satisfies premise 1 and $S_a$ is analytic in the upper half-plane, and bounded and continuous up to the real axis. Premise 2 still holds for the sum $S$. For $S_a$ I close the contour above. The small arcs now run from $\varphi=\pi$ to $0$ and change sign, so

$$\frac{i}{\pi}\,\mathrm{PV}\!\int_{-\infty}^{\infty}S_a k\,dx=-\mathcal E[S_a](\omega).$$

The whole-axis term then no longer cancels $\mathcal E[S_a]$ but doubles it:

$$D(\omega)=2\,\mathcal E[S_a](\omega)+\frac{i}{\pi}\int_{|x|>W}S(x)k(x)\,dx,\qquad |D|\ge 2\,|\mathcal E[S_a]|-T. \tag{7}$$

A violation is certain wherever $|\mathcal E[S_a](\omega)|>T(\omega)$.

## Illustration: surface-acoustic-wave filter data

I take a model transmission response known from zero frequency to $W/2\pi=$ 6 GHz. The four subtraction points are $\pm$1 GHz and $\pm$4 GHz.

**Model.** The acoustic path is a row of 10 taps of equal size and alternating sign, an assumed number. The assumed first delay is 50 ns. The tap spacing is $1/(2f_0)$ with an assumed $f_0=$ 2 GHz, so all taps add in phase at $f_0$. Their magnitudes sum to an assumed 0.6. A direct electromagnetic feedthrough of assumed amplitude $\varepsilon=$ 0.01 arrives after an assumed 0.1 ns. The triangle inequality gives $|S|\le$ 0.610 at every real frequency, so premise 2 holds.

**Fault.** De-embedding removes an assumed 0.3 ns of line delay that was never there. This multiplies $S$ by a pure phase factor and leaves $|S|$ unchanged. The acoustic taps still arrive at positive times, but the feedthrough now arrives 0.200 ns before $t=0$. It is the non-causal part $S_a=\varepsilon e^{+i\omega\tau}$, with $\tau=$ 0.200 ns.

**Residual of one tap.** For a unit tap $e^{-i\omega t}$ with $t>0$ I substitute $x=\omega+v$ in $K$:

$$K(\omega)=e^{-i\omega t}\,\mathrm{PV}\!\int_{-(W+\omega)}^{W-\omega}\frac{\cos vt-i\sin vt}{v}\,dv .$$

With $\alpha=(W-\omega)t$ and $\beta=(W+\omega)t$, the odd function $\cos(vt)/v$ cancels over the symmetric part of the range. It leaves $\operatorname{Ci}\alpha-\operatorname{Ci}\beta$. The even function $\sin(vt)/v$ gives $\operatorname{Si}\alpha+\operatorname{Si}\beta$. Hence

$$S-\frac{i}{\pi}K=e^{-i\omega t}\left[1-\frac{\operatorname{Si}\alpha+\operatorname{Si}\beta}{\pi}-\frac{i}{\pi}\big(\operatorname{Ci}\alpha-\operatorname{Ci}\beta\big)\right].$$

For a tap that arrives early by $\tau$, the complex conjugate tap enters. The exponential becomes $e^{+i\omega\tau}$, the sign of the $\operatorname{Si}$ term changes, and $\alpha,\beta$ are formed with $\tau$. A change of sign of $\omega$ exchanges $\alpha$ and $\beta$ and so turns each of these expressions into its complex conjugate. The values at $-w_q$ thus follow from those at $w_q$. I sum over all taps with their amplitudes and apply $\mathcal E$, which gives $D$ by (3). The bound $T$ comes from (6).

| $f$ (GHz) | $T$ | $\lvert D\rvert$, correct delay | $\lvert D\rvert$, excess delay removed | $\lvert\mathcal E[S_a]\rvert$ |
|---|---|---|---|---|
| 2 | 0.00710 | 3.75 × 10⁻⁵ | 0.0279 | 0.0140 |
| 2.5 | 0.0106 | 5.64 × 10⁻⁵ | 0.0374 | 0.0187 |
| 3 | 0.0124 | 6.64 × 10⁻⁵ | 0.0380 | 0.0190 |

With the correct delay the residual stays below the bound at all three frequencies. With the excess delay removed it exceeds the bound at all three, by a factor of 3.93 at 2 GHz. There $|\mathcal E[S_a]|>T$ as well, so (7) already guarantees the violation. Since the fault left $|S|\le1$ intact, the violation proves that the over-corrected model data are non-causal.